# Causality factors two and three in electrochemical frequency modulation

Let $\eta$ be the potential of a corroding electrode measured from its corrosion potential, and let $i$ be the net current density, positive when anodic. One anodic and one cathodic reaction, each under activation control and far from its own equilibrium, give

$$i=i_{\rm corr}\left(e^{\eta/b_a}-e^{-\eta/b_c}\right),\qquad b_a=\frac{\beta_a}{\ln 10},\quad b_c=\frac{\beta_c}{\ln 10}.$$

Here $i_{\rm corr}$ is the corrosion current density, and $\beta_a$ and $\beta_c$ are the positive Tafel slopes per decade. The current is assumed to follow the present value of $\eta$ without delay. In electrochemical frequency modulation two sines of equal amplitude are applied together:

$$\eta=Us,\qquad s=s_1+s_2,\qquad s_j=\sin\omega_jt,\qquad \omega_2>\omega_1.$$

The symbol $I(\omega)$ denotes the positive peak amplitude of the current component at $\omega$. The two causality factors are

$$\mathrm{CF}_2=\frac{I(\omega_2\pm\omega_1)}{I(2\omega_1)},\qquad \mathrm{CF}_3=\frac{I(2\omega_2\pm\omega_1)}{I(3\omega_1)}.$$

Their values 2 and 3 are limits for $U\to0$. They are derived here for $b_a\neq b_c$ in the case of $\mathrm{CF}_2$, and for frequencies at which none of the compared components coincides with another of the same or lower order. The choice $\omega_2=3\omega_1$, for instance, is excluded because the third harmonic of the first sine would fall on the second sine.

With $x_a=U/b_a$ and $x_c=U/b_c$, the two exponentials expand as

$$e^{x_as}=1+x_as+\frac{x_a^2s^2}{2}+\frac{x_a^3s^3}{6}+\cdots,$$

$$e^{-x_cs}=1-x_cs+\frac{x_c^2s^2}{2}-\frac{x_c^3s^3}{6}+\cdots.$$

Subtraction removes the constant. The odd powers add and the even powers subtract:

$$\frac{i}{i_{\rm corr}}=(x_a+x_c)s+\frac{x_a^2-x_c^2}{2}s^2+\frac{x_a^3+x_c^3}{6}s^3+\cdots.$$

The second-order frequencies come from $s^2=s_1^2+s_2^2+2s_1s_2$. The identities $\sin^2A=(1-\cos2A)/2$ and $2\sin A\sin B=\cos(A-B)-\cos(A+B)$ turn this into

$$s^2=1-\tfrac12\cos2\omega_1t-\tfrac12\cos2\omega_2t+\cos(\omega_2-\omega_1)t-\cos(\omega_2+\omega_1)t.$$

A harmonic has weight $1/2$ and an intermodulation component has weight 1, because the product $s_1s_2$ occurs twice in the square. Multiplication by the coefficient of $s^2$ gives, to leading order,

$$I(2\omega_1)=\frac{i_{\rm corr}}{4}|x_a^2-x_c^2|,\qquad I(\omega_2\pm\omega_1)=\frac{i_{\rm corr}}{2}|x_a^2-x_c^2|,$$

and therefore $\mathrm{CF}_2\to2$.

For the third order, $s^3=s_1^3+3s_1^2s_2+3s_1s_2^2+s_2^3$. The pure cube is

$$s_1^3=\tfrac34\sin\omega_1t-\tfrac14\sin3\omega_1t.$$

The mixed term that produces $2\omega_2\pm\omega_1$ is

$$3s_1s_2^2=\tfrac32\sin\omega_1t-\tfrac32\cos2\omega_2t\,\sin\omega_1t.$$

Since $\cos A\sin B=\frac12[\sin(A+B)-\sin(A-B)]$, it becomes

$$3s_1s_2^2=\tfrac32\sin\omega_1t-\tfrac34\sin(2\omega_2+\omega_1)t+\tfrac34\sin(2\omega_2-\omega_1)t.$$

The sidebands have weight $3/4$ and the third harmonic has weight $1/4$. With the coefficient of $s^3$,

$$I(3\omega_1)=\frac{i_{\rm corr}}{24}(x_a^3+x_c^3),\qquad I(2\omega_2\pm\omega_1)=\frac{i_{\rm corr}}{8}(x_a^3+x_c^3),$$

so $\mathrm{CF}_3\to3$. The kinetic coefficients have cancelled from both ratios.

This cancellation limits what the factors can show. Any smooth memoryless law $i=c_1\eta+c_2\eta^2+c_3\eta^3+\cdots$ gives the same limits if $c_2$ and $c_3$ are nonzero. The factors thus examine whether the measured components behave as the response of such a law to the applied sines; they do not establish Tafel kinetics. A series resistance $R_s$ illustrates the point. The applied potential is then $E=\eta+R_si(\eta)$. Because $i$ rises with $\eta$, this relation can be inverted, and $i$ is again a smooth function of the present $E$. Its Taylor coefficients differ from the original ones, but the limiting ratios do not, provided that the new second- and third-order coefficients are also nonzero.

The value 2 also depends on the equality of the amplitudes. If they are $U_1$ and $U_2$, the weights at $2\omega_1$ and $\omega_2\pm\omega_1$ are $U_1^2/2$ and $U_1U_2$. Those at $3\omega_1$ and $2\omega_2\pm\omega_1$ are $U_1^3/4$ and $3U_1U_2^2/4$. The limits become

$$\mathrm{CF}_2\to2\frac{U_2}{U_1},\qquad \mathrm{CF}_3\to3\left(\frac{U_2}{U_1}\right)^2.$$

If $b_a=b_c$, the Tafel current is an odd function of $\eta$. All even-order components vanish, and $\mathrm{CF}_2$ becomes $0/0$, unless higher odd-order components fall on the compared frequencies, as fifth-order ones do for the frequency ratio 2:5. For nearly equal slopes the ratio still exists, but it is formed from two small currents and is correspondingly exposed to noise.

At finite amplitude the higher powers of $s$ also contribute to each frequency. They can be collected with the modified Bessel functions $I_n(x)$, which carry an index and are distinct from the amplitude $I(\omega)$:

$$e^{x\sin\theta}=\sum_{n=-\infty}^{\infty}(-i)^nI_n(x)e^{in\theta}.$$

In this formula, in other powers of $-i$, in complex exponentials and in the factors $H_j$ introduced below, $i$ is the imaginary unit. Multiplying the series for the two sines gives the coefficient of $e^{i(m\omega_1+n\omega_2)t}$. Reversing the sign of $x$ for the cathodic exponential supplies a factor $(-1)^{m+n}$. A real component consists of this term and its complex conjugate, so its amplitude is twice the modulus:

$$I(m\omega_1+n\omega_2)=2i_{\rm corr}\left|I_m(x_a)I_n(x_a)-(-1)^{m+n}I_m(x_c)I_n(x_c)\right|.$$

This holds for a component that shares its frequency with no other. The first terms of the Bessel functions are

$$I_0=1+\frac{x^2}{4}+\cdots,\qquad I_1=\frac x2\left(1+\frac{x^2}{8}+\cdots\right),$$

$$I_2=\frac{x^2}{8}\left(1+\frac{x^2}{12}+\cdots\right),\qquad I_3=\frac{x^3}{48}\left(1+\frac{x^2}{16}+\cdots\right).$$

For the second-order components the required products are

$$I_1^2=\frac{x^2}{4}+\frac{x^4}{16}+\cdots,\qquad I_0I_2=\frac{x^2}{8}+\frac{x^4}{24}+\cdots.$$

Write $r=(x_a^4-x_c^4)/(x_a^2-x_c^2)=x_a^2+x_c^2$. Then

$$\mathrm{CF}_2=2\,\frac{1+r/4+\cdots}{1+r/3+\cdots}\simeq2\left(1-\frac{x_a^2+x_c^2}{12}\right).$$

For the third-order components,

$$I_1I_2=\frac{x^3}{16}\left(1+\frac{5x^2}{24}+\cdots\right),\qquad I_0I_3=\frac{x^3}{48}\left(1+\frac{5x^2}{16}+\cdots\right).$$

The anodic and cathodic parts now add. Since $5/24-5/16=-5/48$,

$$\mathrm{CF}_3\simeq3\left(1-\frac{5}{48}\,\frac{x_a^5+x_c^5}{x_a^3+x_c^3}\right).$$

Both factors therefore start to fall below their limits as the amplitude grows: the first correction raises the harmonic by a larger fraction than the intermodulation component.

For an example, take $i_{\rm corr}=300\ \mu\mathrm{A/cm^2}$, $\beta_a=80$ mV/decade and $\beta_c=120$ mV/decade, rough values for mild steel in 1 mol/L hydrochloric acid near room temperature. Then $b_a=34.74$ mV and $b_c=52.12$ mV. Sines of 20 mV give $x_a=0.5756$ and $x_c=0.3838$. The leading-order second harmonic is

$$I(2\omega_1)=\frac{300}{4}(0.5756^2-0.3838^2)=13.8\ \mu\mathrm{A/cm^2},$$

and the intermodulation amplitude is twice this, 27.6 µA/cm². The third harmonic is $300(0.5756^3+0.3838^3)/24=3.09$ µA/cm², and its sidebands are three times as large, 9.27 µA/cm².

The full exponential current, sampled over one period and resolved by a discrete Fourier transform, gives 16.11 and 31.05 µA/cm² for the second-order pair, and 3.38 and 9.85 µA/cm² for the third-order pair. The individual amplitudes exceed their leading-order values by 6 to 17%, but much of this excess cancels in the ratios. The factors depend on amplitude as follows, with the values of the two corrected formulas in brackets. The frequency ratio here is 31:73, which avoids coincidences among low orders.

| $U$ (mV) | $\mathrm{CF}_2$ | $\mathrm{CF}_3$ |
|---:|---:|---:|
| 5 | 1.995 (1.995) | 2.994 (2.994) |
| 10 | 1.981 (1.980) | 2.978 (2.977) |
| 20 | 1.928 (1.920) | 2.914 (2.910) |
| 30 | 1.853 (1.821) | 2.816 (2.797) |

Setting the relative correction to $\mathrm{CF}_2$ equal to 0.01 gives

$$U=\sqrt{\frac{0.12}{b_a^{-2}+b_c^{-2}}}=10.0\ \mathrm{mV}.$$

At that amplitude the full current gives an error of 0.98% relative to 2. This amplitude applies to these Tafel slopes and to an otherwise ideal cell.

Now let the frequencies be 0.2 and 0.5 Hz, so that one common period lasts 10 s. Their ratio 2:5 keeps all components up to third order apart, but the fourth-order component $2\omega_2-2\omega_1$ lies at 0.6 Hz, on top of $3\omega_1$. Because both sines start at zero phase, the factor $(-i)^{m+n}$ makes an even-order component a cosine and an odd-order component a sine. The two amplitudes, 3.380 and 0.879 µA/cm², therefore add in quadrature:

$$\sqrt{3.380^2+0.879^2}=3.49\ \mu\mathrm{A/cm^2}.$$

The enlarged denominator lowers $\mathrm{CF}_3$ from 2.914 to 2.820, while $\mathrm{CF}_2$ stays at 1.93. The limit 3 survives, because the intruding component falls as $U^4$ and the third harmonic as $U^3$. The quadrature depends on the starting phases. If the second sine is shifted by $\pi/4$ or $3\pi/4$, the two components add or subtract directly and $\mathrm{CF}_3$ at 20 mV becomes about 2.3 or 3.9; the deviation then shrinks only in proportion to $U$.

Reducing $U$ does not cure every error. Suppose the potential also drifts linearly upward by 0.1 mV during the 10 s record. A unit ramp over a record has a Fourier component of amplitude $1/(\pi k)$ at the $k$th multiple of the record frequency. The polarization resistance is $R_p=[i_{\rm corr}(1/b_a+1/b_c)]^{-1}=69.5\ \Omega\,\mathrm{cm^2}$. At $3\omega_1$, where $k=6$, the linear estimate of the drift current is $0.1\ \mathrm{mV}/(6\pi R_p)\simeq0.08\ \mu\mathrm{A/cm^2}$. In the full calculation the drift also mixes with the sines, and $\mathrm{CF}_3$ falls to 2.71 or 2.72, depending on the sideband; a downward drift of the same size raises it to 2.94 or 2.92. The linear drift current is independent of $U$, whereas the third-order signal falls as $U^3$. Too small an amplitude thus exposes the factors to drift, and too large an amplitude brings in the higher orders.

Memory is a more fundamental failure, because it can change the limit itself. Let the anodic term be multiplied by $1+y$, where $y$ represents the relative change of a surface coverage that lags the potential:

$$\tau\frac{dy}{dt}=-y+\kappa\frac{\eta}{b_a}.$$

Here $\tau$ is the lag time and $\kappa$ the gain. For a sine input the response is multiplied by $H_j=1/(1+i\omega_j\tau)$, so that

$$y=\kappa x_a\,\mathrm{Im}\left(H_1e^{i\omega_1t}+H_2e^{i\omega_2t}\right).$$

Let $A=x_a^2-x_c^2$. The second-order part of the current, divided by $i_{\rm corr}$, is $As^2/2+x_asy$. For complex $u$ and $v$, $\mathrm{Im}\,u\,\mathrm{Im}\,v=\frac12\mathrm{Re}(uv^*-uv)$. The terms at $\omega_1+\omega_2$ and $2\omega_1$ are then

$$-\tfrac12\mathrm{Re}\left\{[A+\kappa x_a^2(H_1+H_2)]e^{i(\omega_1+\omega_2)t}\right\},$$

$$-\tfrac14\mathrm{Re}\left\{[A+2\kappa x_a^2H_1]e^{2i\omega_1t}\right\}.$$

Their amplitude ratio is

$$\mathrm{CF}_2^{(+)}\to2\,\frac{|A+\kappa x_a^2(H_1+H_2)|}{|A+2\kappa x_a^2H_1|}.$$

For the difference frequency the product $uv^*$ replaces $H_1$ in the numerator by $H_1^*$. Every term in the ratio scales as $U^2$, so a smaller amplitude does not restore the value 2. It returns when the lag is very short, $H_j\to1$, or so long that the coverage cannot follow, $H_j\to0$.

With the chosen values $\kappa=0.2$ and $\tau=0.5$ s, the zero-amplitude limits are 1.757 at the difference frequency and 1.806 at the sum. At 20 mV the full model gives 1.707 and 1.750, and $\mathrm{CF}_3$ drops to about 2.4.

Iron dissolves in acid through adsorbed intermediates, so the absence of memory is open to doubt for the steel of the example. The gain and lag used here are not measured properties of steel; they show that a modest slow response could move $\mathrm{CF}_2$ by about a tenth. The other omissions estimated here matter less for these numbers. A solution resistance of 1 Ω cm² with a double-layer capacitance of 50 µF/cm², solved by iteration for the periodic interface potential, gives 1.935 and 2.853 in place of 1.927 and 2.820. Proton depletion can be estimated from a planar diffusion wave, whose concentration amplitude is the flux amplitude divided by $\sqrt{\omega D}$. With a rough diffusivity $D=9\times10^{-5}$ cm²/s, and the whole current at $\omega_1$ assigned to protons, the concentration swings by about 0.03% of its bulk value. If each reaction lies roughly 0.2 V from equilibrium, a one-electron estimate at 298 K puts the reverse rate at $e^{-F(0.2\,\mathrm V)/RT}\simeq4\times10^{-4}$ of the forward rate, where $F$ is the Faraday constant, $R$ the gas constant and $T$ the temperature.

Errors can also compensate. If the second sine is 5% larger than the first in the otherwise ideal 2:5 cell, the factors at 20 mV are 2.01 and 3.07. The first is closer to 2 than the 1.93 found with equal amplitudes, although the applied signal is less correct. Values near 2 and 3 are therefore consistent with a memoryless response to small equal sines, but do not by themselves prove that each of these conditions holds.
